# The Bohm Criterion for Cold Ions Entering a Collisionless Sheath: a numerical check

```python
"""Bohm criterion for a planar collisionless sheath with cold, singly charged
positive ions and Boltzmann electrons: a sheath whose potential and field
vanish towards the plasma needs entry speed u0 >= cs = sqrt(k Te / mi).
eta  = -e V / (k Te), potential drop from the sheath edge (dimensionless)
mach = u0 / cs;  lengths are in Debye lengths unless SI units are stated
S(eta) = integral of (ion - electron density)/edge density from 0 to eta;
         half the squared dimensionless field when the entry field is zero.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

raw_nodes, raw_weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (raw_nodes + 1) / 2, raw_weights / 2


def ion_density(eta, mach):
    return 1 / np.sqrt(1 + 2 * eta / mach**2)


def net_charge(eta, mach):
    return ion_density(eta, mach) - np.exp(-eta)


def charge_integral(eta, mach):
    """S by Gauss quadrature of the space charge, without the closed form."""
    eta = np.asarray(eta, dtype=float)
    return eta * np.sum(weights * net_charge(eta[..., None] * nodes, mach), axis=-1)


def closed_form(eta, mach):
    return mach**2 * (np.sqrt(1 + 2 * eta / mach**2) - 1) + np.exp(-eta) - 1


def poisson(position, state, mach):
    return [state[1], net_charge(state[0], mach)]


# Closed form of S against quadrature, and its expansion by symbolic algebra
eta_grid = np.geomspace(0.01, 10, 200)
for mach in (0.6, 1.0, 1.7):
    assert np.allclose(charge_integral(eta_grid, mach),
                       closed_form(eta_grid, mach), rtol=1e-8, atol=1e-10)
h, m = sp.symbols("h m", positive=True)
charge_series = sp.series(1 / sp.sqrt(1 + 2 * h / m**2) - sp.exp(-h), h, 0, 3).removeO()
S_series = sp.integrate(sp.expand(charge_series), h)
expected = (1 - 1 / m**2) * h**2 / 2 + (3 / m**4 - 1) * h**3 / 6
assert sp.simplify(S_series - expected) == 0

# Below unit Mach number S is negative on both sides of eta = 0
for mach in (0.5, 0.8, 0.95):
    assert charge_integral(0.01, mach) < 0 and charge_integral(-0.01, mach) < 0
# From unit Mach number upward the space charge is positive for all eta > 0
for mach in (1.0, 1.2, 3.0):
    assert np.all(net_charge(eta_grid, mach) > 0)

# Threshold search: smallest Mach number with S >= 0 for all eta >= eta_min
print("Threshold Mach number when S >= 0 is required for eta >= eta_min:")
for eta_min in (1e-1, 1e-2, 1e-3):
    search_grid = np.geomspace(eta_min, 10, 300)
    threshold = brentq(lambda q: np.min(charge_integral(search_grid, q)
                                        / search_grid**2), 0.5, 1.5)
    print(f"  eta_min = {eta_min:.3f}: threshold = {threshold:.5f}")
    # excluding eta < eta_min shifts the threshold by about eta_min / 3
    assert abs(threshold - 1) < eta_min / 2

# Small disturbances: waves below the threshold, growth above it
slow, fast = 0.8, 1.2


def zero_crossing(position, state, mach):
    return state[0]


wave = solve_ivp(poisson, (0, 30), [1e-3, 0], args=(slow,), method="DOP853",
                 events=zero_crossing, rtol=1e-10, atol=1e-14)
crossings = wave.t_events[0]
wavelength = crossings[2] - crossings[0]
wavelength_formula = 2 * np.pi / np.sqrt(1 / slow**2 - 1)
assert abs(wavelength / wavelength_formula - 1) < 1e-3
growth = solve_ivp(poisson, (0, 12), [1e-6, 0], args=(fast,), method="DOP853",
                   rtol=1e-10, atol=1e-15)
growth_rate = growth.y[1, -1] / growth.y[0, -1]
growth_formula = np.sqrt(1 - 1 / fast**2)
assert abs(growth_rate / growth_formula - 1) < 2e-3
print(f"Wavelength at M = {slow}: {wavelength:.3f} Debye lengths "
      f"(formula {wavelength_formula:.3f})")
print(f"Growth rate at M = {fast}: {growth_rate:.4f} per Debye length "
      f"(formula {growth_formula:.4f})")

# Algebraic tail at M = 1: eta = 6 / distance^2
eta_far, eta_near = 1e-4, 4e-4
tail = quad(lambda q: 1 / np.sqrt(2 * charge_integral(q, 1.0)), eta_far, eta_near)[0]
tail_formula = np.sqrt(6 / eta_far) - np.sqrt(6 / eta_near)
assert abs(tail / tail_formula - 1) < 2e-3
print(f"M = 1 tail, eta from {eta_far:.4f} to {eta_near:.4f}: {tail:.2f} "
      f"Debye lengths (formula {tail_formula:.2f})")

# Least entry field, in k Te / (e Debye length), that carries subsonic ions over
print("Least entry field in kTe/(e lambda_D), numerical and leading law:")
least_field = {}
for mach in (0.9, 0.99, 0.999):
    delta = 1 / mach**2 - 1
    barrier = brentq(lambda q: net_charge(q, mach), 0.1 * delta, 3 * delta,
                     xtol=1e-14)
    least_field[mach] = np.sqrt(-2 * charge_integral(barrier, mach))
    field_law = np.sqrt(delta**3 / 3)
    print(f"  M = {mach}: {least_field[mach]:.3e}, law {field_law:.3e}")
assert abs(least_field[0.999] / field_law - 1) < 0.02


def reached_wall(position, state, mach):
    return state[0] - 3


def turned_back(position, state, mach):
    return state[1]


reached_wall.terminal = turned_back.terminal = True
for factor, passes in ((1.02, True), (0.98, False)):
    path = solve_ivp(poisson, (0, 300), [0, factor * least_field[0.9]], args=(0.9,),
                     method="DOP853", events=(reached_wall, turned_back),
                     rtol=1e-10, atol=1e-13)
    assert (len(path.t_events[0]) == 1) == passes
    assert (len(path.t_events[1]) == 1) == (not passes)

# Worked example in SI units
charge, eps0 = const.e, const.epsilon_0
ion_mass_u, temperature_eV, edge_density, wall_drop = 28.0, 3.0, 1e16, 15.0
ion_mass = ion_mass_u * const.atomic_mass
thermal_energy = temperature_eV * charge
bohm_speed = np.sqrt(thermal_energy / ion_mass)
debye = np.sqrt(eps0 * thermal_energy / (edge_density * charge**2))
field_unit = temperature_eV / debye
eta_wall = wall_drop / temperature_eV
entry_energy = 0.5 * ion_mass * bohm_speed**2 / charge
impact_energy = entry_energy + wall_drop
wall_field = field_unit * np.sqrt(2 * closed_form(eta_wall, 1.0))

# Newton's law, flux conservation and Poisson's equation integrated directly
entry_field = 0.05 * field_unit


def sheath_si(position, state):
    voltage, field, speed = state
    ions = edge_density * bohm_speed / speed
    electrons = edge_density * np.exp(charge * voltage / thermal_energy)
    return [-field, charge * (ions - electrons) / eps0,
            charge * field / (ion_mass * speed)]


def at_wall(position, state):
    return state[0] + wall_drop


at_wall.terminal = True
direct = solve_ivp(sheath_si, (0, 200 * debye), [0, entry_field, bohm_speed],
                   method="DOP853", events=at_wall, rtol=1e-10, atol=1e-9)
assert len(direct.t_events[0]) == 1
_, direct_field, direct_speed = direct.y_events[0][0]
assert abs(direct_field / np.hypot(entry_field, wall_field) - 1) < 1e-6
assert abs(0.5 * ion_mass * direct_speed**2 / charge / impact_energy - 1) < 1e-6

# Distance from the 0.3 V point to the wall, by quadrature and by integration
start_drop = 0.3
eta_start = start_drop / temperature_eV
width = quad(lambda q: 1 / np.sqrt(2 * charge_integral(q, 1.0)), eta_start, eta_wall)[0]
march = solve_ivp(poisson, (0, width),
                  [eta_start, np.sqrt(2 * closed_form(eta_start, 1.0))],
                  args=(1.0,), method="DOP853", rtol=1e-10, atol=1e-12)
assert abs(march.y[0, -1] / eta_wall - 1) < 1e-6

print(f"Ion mass: {ion_mass_u:.1f} u")
print(f"Electron temperature kTe: {temperature_eV:.1f} eV")
print(f"Edge density: {edge_density:.1e} m^-3")
print(f"Wall drop: {wall_drop:.1f} V, eta at wall = {eta_wall:.2f}")
print(f"Bohm speed: {bohm_speed:.1f} m/s = {bohm_speed / 1000:.3f} km/s")
print(f"Debye length: {debye * 1e3:.4f} mm")
print(f"Least entry energy: {entry_energy:.3f} eV")
print(f"Ion flux at Bohm speed: {edge_density * bohm_speed:.3e} m^-2 s^-1")
print(f"Ion impact energy at wall: {impact_energy:.2f} eV")
print(f"Field unit kTe/(e lambda_D): {field_unit / 1e3:.2f} kV/m")
print(f"S at wall for M = 1: {closed_form(eta_wall, 1.0):.4f}")
print(f"Wall field for M = 1: {wall_field / 1e3:.2f} kV/m")
print(f"Distance from {start_drop} V point to wall: {width:.3f} Debye lengths "
      f"= {width * debye * 1e3:.3f} mm")
print(f"Densities over edge density at {start_drop} V drop (eta = {eta_start:.2f}):")
print(f"  electrons: {np.exp(-eta_start):.4f}")
for mach in (0.8, 1.0, 1.2):
    print(f"  M = {mach}: ions {ion_density(eta_start, mach):.4f}, "
          f"ions - electrons {net_charge(eta_start, mach):+.4f}, "
          f"S = {closed_form(eta_start, mach):+.3e}")
assert net_charge(eta_start, 0.8) < 0 < net_charge(eta_start, 1.0)
print("checks complete")
```

It prints:

```
Threshold Mach number when S >= 0 is required for eta >= eta_min:
  eta_min = 0.100: threshold = 0.96749
  eta_min = 0.010: threshold = 0.99667
  eta_min = 0.001: threshold = 0.99967
Wavelength at M = 0.8: 8.378 Debye lengths (formula 8.378)
Growth rate at M = 1.2: 0.5528 per Debye length (formula 0.5528)
M = 1 tail, eta from 0.0001 to 0.0004: 122.50 Debye lengths (formula 122.47)
Least entry field in kTe/(e lambda_D), numerical and leading law:
  M = 0.9: 5.040e-02, law 6.559e-02
  M = 0.99: 1.629e-03, law 1.670e-03
  M = 0.999: 5.163e-05, law 5.176e-05
Ion mass: 28.0 u
Electron temperature kTe: 3.0 eV
Edge density: 1.0e+16 m^-3
Wall drop: 15.0 V, eta at wall = 5.00
Bohm speed: 3215.2 m/s = 3.215 km/s
Debye length: 0.1288 mm
Least entry energy: 1.500 eV
Ion flux at Bohm speed: 3.215e+19 m^-2 s^-1
Ion impact energy at wall: 16.50 eV
Field unit kTe/(e lambda_D): 23.30 kV/m
S at wall for M = 1: 1.3234
Wall field for M = 1: 37.90 kV/m
Distance from 0.3 V point to wall: 10.665 Debye lengths = 1.373 mm
Densities over edge density at 0.3 V drop (eta = 0.10):
  electrons: 0.9048
  M = 0.8: ions 0.8729, ions - electrons -0.0320, S = -1.950e-03
  M = 1.0: ions 0.9129, ions - electrons +0.0080, S = +2.825e-04
  M = 1.2: ions 0.9370, ions - electrons +0.0322, S = +1.587e-03
checks complete
```
